# Dielectric breakdown statistics with a gamma-distributed density of weak spots: verification in Python

```python
"""Breakdown statistics with a gamma-distributed density of weak spots.

Result under test: F(t) = 1 - (1 + m/a)**(-a),  m = (t/eta)**beta,
which tends to the Weibull law 1 - exp(-m) as a -> infinity.
a     : shape of the gamma law of the relative spot intensity (mean 1)
eta   : time scale in hours;  beta : early-time Weibull slope
n     : cells in one spot, all of which must become defective
alpha : exponent of the cell defect probability (t/tau)**alpha
N     : mean number of spots per device;  m : mean number broken by time t
"""
import math
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize_scalar
from scipy.special import gamma as gamma_function

a, n, alpha, eta, N = 2.0, 4, 0.75, 1000.0, 50.0
beta = n * alpha
tau = eta * N ** (1 / beta)


def survival(m, shape=a):
    return np.exp(-shape * np.log1p(m / shape))


def quantile(F, shape=a):
    m = shape * np.expm1(-np.log1p(-F) / shape)
    return eta * m ** (1 / beta)


def weibull_quantile(F):
    return eta * (-np.log1p(-F)) ** (1 / beta)


def average(function, shape=a):
    """Average over the gamma density, integrated in y = ln(intensity)."""
    log_norm = shape * math.log(shape) - math.lgamma(shape)

    def integrand(y):
        lam = math.exp(y)
        return math.exp(log_norm + shape * (y - lam)) * function(lam)

    return quad(integrand, -80, 6, points=[-20, -9, -5, -3, -1, 0, 1, 2],
                epsabs=0, epsrel=1e-10, limit=500)[0]


def mixed_survival(m, shape=a):
    return average(lambda lam: math.exp(-lam * m), shape)


# Closed form against direct quadrature over the intensity
worst = 0.0
for shape in (0.5, 2.0, 20.0):
    assert abs(average(lambda lam: 1.0, shape) - 1) < 1e-8
    assert abs(average(lambda lam: lam, shape) - 1) < 1e-8
    assert abs(average(lambda lam: (lam - 1) ** 2, shape) - 1 / shape) < 1e-7
    for m in (0.01, 0.3, 1.0, 10.0):
        worst = max(worst, abs(mixed_survival(m, shape) - survival(m, shape)))
assert worst < 1e-8

# Simulation from individual cell failure times
rng = np.random.default_rng(7)
devices = 40000
intensity = rng.gamma(a, 1 / a, devices)
spots = rng.poisson(intensity * N)
owner = np.repeat(np.arange(devices), spots)
spot_time = (tau * rng.random((owner.size, n)) ** (1 / alpha)).max(axis=1)


def first_breakdown(selected):
    times = np.full(devices, np.inf)
    np.minimum.at(times, owner[selected], spot_time[selected])
    return times


def check_fraction(times, t, expected):
    observed = np.mean(times > t)
    sigma = math.sqrt(expected * (1 - expected) / times.size)
    assert abs(observed - expected) < 4.5 * sigma, (t, observed, expected)
    return observed


whole = first_breakdown(np.ones(owner.size, dtype=bool))
quarter = first_breakdown(rng.random(owner.size) < 0.25)
groups = whole.reshape(-1, 4).min(axis=1)
simulated = {}
for m in (0.1, 0.5, 1.0, 2.0, 8.0):
    t = eta * m ** (1 / beta)
    simulated[m] = check_fraction(whole, t, survival(m))
    # a quarter of the area under the same intensity keeps the shape a
    check_fraction(quarter, t, survival(m / 4))
for m in (0.05, 0.2, 0.5):
    # four devices with independent intensities have the shape 4a
    t = eta * m ** (1 / beta)
    check_fraction(groups, t, survival(4 * m, 4 * a))

# Count dispersion and intensity of the survivors at m = 2
m_test = 2.0
t_test = eta * m_test ** (1 / beta)
counts = np.bincount(owner[spot_time <= t_test], minlength=devices)
dispersion = counts.var() / counts.mean()
assert abs(dispersion - (1 + m_test / a)) < 0.12
alive = intensity[whole > t_test]
assert abs(alive.mean() - a / (a + m_test)) < 5 * alive.std() / alive.size ** 0.5

# Weibull limit: largest gap between the two laws
grid = np.linspace(0, 20, 200001)
gaps = {s: np.max(survival(grid, s) - np.exp(-grid)) for s in (2, 10, 100, 1000)}
gap_limit = 2 * math.exp(-2)
assert abs(1000 * gaps[1000] / gap_limit - 1) < 0.01
assert gaps[2] > gaps[10] > gaps[100] > gaps[1000]


# Local slope on the Weibull plot
def local_slope(m):
    x = m / a
    return beta * x / ((1 + x) * math.log1p(x))


def weibit(m):
    return math.log(-math.log(mixed_survival(m)))


step = 1e-3
for m in (0.1, 1.0, 10.0):
    up, down = m * math.exp(beta * step), m * math.exp(-beta * step)
    numeric = (weibit(up) - weibit(down)) / (2 * step)
    assert abs(numeric - local_slope(m)) < 1e-4


# Hazard from the mixed survival, and its maximum
def numeric_hazard(t, d=2.0):
    high = math.log(mixed_survival(((t + d) / eta) ** beta))
    low = math.log(mixed_survival(((t - d) / eta) ** beta))
    return (low - high) / (2 * d)


peak = minimize_scalar(lambda t: -1e3 * numeric_hazard(t), bounds=(800, 3000),
                       method="bounded", options={"xatol": 0.1})
m_peak = a * (beta - 1)
t_peak = eta * m_peak ** (1 / beta)
h_peak = beta * m_peak / t_peak / (1 + m_peak / a)
assert abs(peak.x - t_peak) < 5
assert abs(-peak.fun / 1e3 / h_peak - 1) < 1e-4

# Mean life as the area under the survival curve
mean_life = (eta * a ** (1 / beta) * gamma_function(1 + 1 / beta)
             * gamma_function(a - 1 / beta) / gamma_function(a))
area = eta * quad(lambda x: survival(x ** beta), 0, np.inf)[0]
assert abs(area / mean_life - 1) < 1e-6
weibull_mean = eta * gamma_function(1 + 1 / beta)

# Counterexample: the cell defect probability itself fluctuates. Its power law
# is continued above probability one, and the tail exponents below are those of
# the continued laws, far beyond m = N where the cell model ends.
moment = average(lambda lam: lam ** n)
assert abs(moment / (gamma_function(a + n) / gamma_function(a) / a ** n) - 1) < 1e-7


def wear_survival(m):
    return average(lambda lam: math.exp(-m * lam ** n / moment))


def tail_exponent(function, m):
    return math.log(function(1.1 * m) / function(m / 1.1)) / (2 * math.log(1.1))


spot_tail = tail_exponent(mixed_survival, 1e6)
wear_tail = tail_exponent(wear_survival, 1e16)
assert abs(spot_tail + a) < 1e-3
assert abs(wear_tail + a / n) < 1e-3
assert abs(wear_survival(1.0) - survival(1.0)) > 0.1

# Straight Weibull line through the 10% and 90% points
F_low, F_high, F_target = 0.1, 0.9, 1e-6
W = lambda F: math.log(-math.log1p(-F))
t_low, t_high = quantile(F_low), quantile(F_high)
chord = (W(F_high) - W(F_low)) / math.log(t_high / t_low)
t_line = t_low * math.exp((W(F_target) - W(F_low)) / chord)
t_true = quantile(F_target)
assert abs(1 - mixed_survival((t_low / eta) ** beta) - F_low) < 1e-8
assert chord < beta and t_line < t_true

# Chip of R device areas under the two area rules
R = 1000


def chip_times(F):
    shared = a * np.expm1(-np.log1p(-F) / a) / R
    independent = a * np.expm1(-np.log1p(-F) / (a * R))
    return eta * shared ** (1 / beta), eta * independent ** (1 / beta)


print(f"shape a = {a:.1f}, slope beta = {beta:.1f}, eta = {eta:.0f} h")
print(f"cells n = {n}, alpha = {alpha:.2f}, mean spots N = {N:.0f}")
print(f"end of power law tau = {tau:.1f} h")
print(f"largest quadrature error in S = {worst:.1e}")
print(f"simulated devices = {devices}")
for m, value in simulated.items():
    print(f"m = {m:.1f}: S simulated {value:.4f}, formula {survival(m):.4f}")
print(f"m = 2: count variance/mean simulated {dispersion:.3f}, "
      f"formula {1 + m_test / a:.3f}")
print(f"m = 2: survivor mean intensity simulated {alive.mean():.4f}, "
      f"formula {a / (a + m_test):.4f}")
print(f"F(eta): clustered {1 - survival(1.0):.4f}, Weibull {1 - math.exp(-1):.4f}")
for shape, gap in gaps.items():
    print(f"a = {shape}: largest gap {gap:.6f}, a*gap {shape * gap:.4f}")
print(f"limit of a*gap = {gap_limit:.4f}")
for m in (0.1, 1.0, 10.0):
    print(f"local Weibull slope at m = {m:.1f}: {local_slope(m):.3f}")
print(f"hazard peak: m = {m_peak:.1f}, t = {t_peak:.1f} h, h = {h_peak:.3e} per h")
print(f"hazard peak found numerically at t = {peak.x:.1f} h")
print(f"mean life: clustered {mean_life:.1f} h, Weibull {weibull_mean:.1f} h")
for F in (1e-6, 0.01, 0.1, 0.5, 0.9, 0.99):
    print(f"F = {F:g}: t clustered {quantile(F):.2f} h, "
          f"Weibull {weibull_quantile(F):.2f} h")
print(f"slope of line through 10% and 90% points = {chord:.3f}")
print(f"line extrapolated to F = 1e-6: {t_line:.2f} h, true {t_true:.2f} h")
print(f"true/extrapolated life = {t_true / t_line:.2f}")
print(f"chip area ratio R = {R}")
for F in (1e-4, 0.5):
    shared, independent = chip_times(F)
    print(f"chip F = {F:g}: shared {shared:.3f} h, independent {independent:.3f} h")
print(f"fluctuating cell probability: E[intensity^n] = {moment:.3f}")
print(f"S at m = 1: spot density varies {survival(1.0):.4f}, "
      f"cell probability varies {wear_survival(1.0):.4f}")
print(f"tail exponent in m (laws continued past m = N): spot density {spot_tail:.4f}, "
      f"cell probability {wear_tail:.4f}")
print("all assertions hold")
```

Printed output:

```
shape a = 2.0, slope beta = 3.0, eta = 1000 h
cells n = 4, alpha = 0.75, mean spots N = 50
end of power law tau = 3684.0 h
largest quadrature error in S = 5.4e-15
simulated devices = 40000
m = 0.1: S simulated 0.9082, formula 0.9070
m = 0.5: S simulated 0.6391, formula 0.6400
m = 1.0: S simulated 0.4416, formula 0.4444
m = 2.0: S simulated 0.2480, formula 0.2500
m = 8.0: S simulated 0.0412, formula 0.0400
m = 2: count variance/mean simulated 1.999, formula 2.000
m = 2: survivor mean intensity simulated 0.5019, formula 0.5000
F(eta): clustered 0.5556, Weibull 0.6321
a = 2: largest gap 0.116076, a*gap 0.2322
a = 10: largest gap 0.026194, a*gap 0.2619
a = 100: largest gap 0.002698, a*gap 0.2698
a = 1000: largest gap 0.000271, a*gap 0.2706
limit of a*gap = 0.2707
local Weibull slope at m = 0.1: 2.928
local Weibull slope at m = 1.0: 2.466
local Weibull slope at m = 10.0: 1.395
hazard peak: m = 4.0, t = 1587.4 h, h = 2.520e-03 per h
hazard peak found numerically at t = 1587.4 h
mean life: clustered 1015.7 h, Weibull 893.0 h
F = 1e-06: t clustered 10.00 h, Weibull 10.00 h
F = 0.01: t clustered 215.99 h, Weibull 215.80 h
F = 0.1: t clustered 476.49 h, Weibull 472.31 h
F = 0.5: t clustered 939.19 h, Weibull 885.00 h
F = 0.9: t clustered 1629.22 h, Weibull 1320.50 h
F = 0.99: t clustered 2620.74 h, Weibull 1663.73 h
slope of line through 10% and 90% points = 2.509
line extrapolated to F = 1e-6: 4.74 h, true 10.00 h
true/extrapolated life = 2.11
chip area ratio R = 1000
chip F = 0.0001: shared 4.642 h, independent 4.642 h
chip F = 0.5: shared 93.919 h, independent 88.505 h
fluctuating cell probability: E[intensity^n] = 7.500
S at m = 1: spot density varies 0.4444, cell probability varies 0.7659
tail exponent in m (laws continued past m = N): spot density -2.0000, cell probability -0.4999
all assertions hold
```
